**Double-logarithm coefficient $A_{62}$ of the one-loop bound-electron self-energy**

The shift contains $(\alpha/\pi)(Z\alpha)^6mc^2n^{-3}A_{62}\ln^2(Z\alpha)^{-2}$ with $A_{62}=-C/3$, where $C\ln\kappa/(n^3\kappa^2)$ is the logarithmic term of the relative-order $(Z\alpha)^2$ correction $P_1(\kappa)$ to $\langle\mathbf p\,(H-E+\kappa)^{-1}\mathbf p\rangle$ and $\kappa=k/(Z\alpha)^2m$ is the photon energy in atomic units. The pieces are recoil (a1), retardation (a2), the current correction (b), the wave-function correction (c1) and the correction of the resolvent (c2); W is $\kappa\langle\phi\nabla V|G|\phi\nabla V\rangle$. The program solves the radial resolvent in B-splines for 1S, 2S, 2P and 3D at $\kappa=10^3$ to $10^6$, fits the $\ln\kappa$ coefficient of each piece, and asserts agreement within $10^{-2}$ with symbolic small-$r$ residues, as well as the absence of $\ln\kappa$ in the spin-dependent radial integrals for $l\ge1$. It also asserts the transverse angular tensor, the recoupling through $\mathbf p\times\mathbf p=0$, the fine-structure energy $E_1$ of the S states, and the weak form of the 1S correction $\delta\phi=\phi\,[1/4r-\frac12\ln r]$. For 1S it takes the relativistic correction to the Dirac–Coulomb $\langle\mathbf rG\mathbf r\rangle$, divided by $(Z\alpha)^2$ and multiplied by $\kappa^3$, and asserts that its third divided difference in $\kappa$, extrapolated to $Z\alpha\to0$, matches that of $\kappa$(b+c1+c2) within $10^{-3}$ relative, and that the slope of the Dirac divided difference in $(Z\alpha)^2$ lies within $0.05$ of the negative-energy value $-3/8$. The output shows $C=6+2-4-1+0=3$ and $A_{62}=-1$ for 1S and 2S, and $C=0$ for 2P and 3D. The term amounts to $-4.197$ MHz for hydrogen 1S and $-0.5246$ MHz for 2S with an infinitely heavy point nucleus; the reduction $A_{62}=-C/3$ itself is an input and is not tested.

## Numerical verification

```python
# Under test: double-log coefficient A62 of the one-loop self-energy,
#   dE = (alpha/pi)(Z alpha)^6 m c^2/n^3 * A62 * ln^2 (Z alpha)^-2,  A62 = -1 (l=0), 0 (l>0).
# dE = -(2 alpha/3 pi) int dk k P, P = P0 + (Z alpha)^2 P1(kap), kap = k/(Z alpha)^2, atomic units.
# If P1 contains C ln(kap)/(n^3 kap^2) then A62 = -C/3.  h = H-E, G = 1/(h+kap), u = radial function.
# Pieces of P1: a1 recoil, a2 retardation, b current -p p^2/2, c1 wave-function correction,
# c2 correction of G by H_R = -p^4/8 + (pi/2) delta.  W = kap <hp G hp> (log of <(grad V)^2>).
# Road 1: B-spline resolvent at large kap, fit of ln(kap).  Road 2: half the exact 1/r residue.
# With s = radial part of grad(phi), G s = (s-g)/kap, g = G h s; pure powers of kap may be dropped.
import numpy as np, sympy as sp
from scipy.interpolate import BSpline
from scipy.linalg import cho_factor, cho_solve, lu_factor, lu_solve
from scipy import constants as cst
from sympy.physics.wigner import wigner_6j

deg = 9
brk = 1e-3*(np.exp(0.05*np.arange(237)) - 1)
knots = np.r_[[0.0]*deg, brk, [brk[-1]]*deg]
spl = BSpline(knots, np.eye(len(knots)-deg-1), deg)
gx, gw = np.polynomial.legendre.leggauss(12)
hh = np.diff(brk)[:, None]
x = (brk[:-1, None] + hh*(gx+1)/2).ravel()
wq = (hh*gw/2).ravel()
B = spl(x)[:, 1:-1]
dB = spl.derivative()(x)[:, 1:-1]
dB0 = spl.derivative()(0.0)[1:-1]
def mat(A, f, C): return A.T @ ((wq*f)[:, None]*C)
def I(f): return float(np.dot(wq, f))
def load(f): return B.T @ (wq*f)
S = mat(B, 1.0, B)
kin, U1, U2 = mat(dB, 0.5, dB), mat(B, 1/x, B), mat(B, 1/x**2, B)
H = [kin + l*(l+1)/2*U2 - U1 for l in range(5)]

r = sp.symbols('r', positive=True)
def grad(lf, li):   # reduced gradient: factor*(d/dr + a/r) on u
    return (sp.sqrt(li+1), -(li+1)) if lf == li+1 else (-sp.sqrt(li), li)

class State:        # symbolic functions are Laurent polynomials times exp(-r/n)
    def __init__(st, n, l):
        st.n, st.l, st.Es = n, l, -sp.Rational(1, 2*n*n)
        st.E = float(st.Es)
        p = sp.expand(r**(l+1)*sp.assoc_laguerre(n-l-1, 2*l+1, 2*r/n))
        nrm = sum(c*sp.factorial(k)*sp.Rational(n, 2)**(k+1) for (k,), c in sp.Poly(p**2, r).terms())
        u = sp.expand(p/sp.sqrt(nrm))
        d = lambda f: sp.expand(sp.diff(f, r) - f/n)
        D = lambda f, a: sp.expand(d(f) + a*f/r)
        h = lambda f, L: sp.expand(-d(d(f))/2 + L*(L+1)*f/(2*r**2) - f/r - st.Es*f)
        num = lambda f: sp.lambdify(r, f, 'numpy')(x)*np.exp(-x/n)
        tay = sum((-2*r/n)**k/sp.factorial(k) for k in range(7))
        half_res = lambda f: sp.simplify(sp.expand(f*tay).coeff(r, -1)/2)
        st.u, st.u0 = num(u), float(u.coeff(r, 1))
        st.ch, sym = {}, {}
        pr = dict(W=0, a1=0, a2=0, b=0, c1=0, c2=0)
        for lp in (l-1, l+1):
            if lp < 0: continue
            fac, a = grad(lp, l)
            w = fac**2/(2*l+1)
            s = D(u, a); hs = h(s, lp); q = D(2*(st.Es+1/r)*u, a)
            assert sp.expand(hs + u/r**2) == 0          # h p phi = i grad(V) phi
            sym[lp] = (s, hs)
            st.ch[lp] = dict(w=float(w), a=a, s=num(s), ds=num(d(s)), hs=num(hs), q=num(q),
                             s0=float(s.coeff(r, 1)))
            pr['W'] += w*half_res(hs**2)
            pr['a1'] += -sp.Rational(3, 2)*w*half_res(hs**2)
            pr['b'] += w*half_res(q*hs)
            pr['c2'] += w*half_res((hs + (st.Es+1/r)*s)**2/2)
        pr['c1'] = half_res(-2*u/(4*r)*D(u, -1)/r**2) - u.coeff(r, 1)**2/2
        st.comb = []
        for K, wK in ((1, sp.Rational(1, 2)), (2, sp.Rational(3, 10))):
            for L in (l-2, l, l+2):
                if L < abs(l-K) or L > l+K: continue
                terms, v, hv = [], 0, 0
                for lp in sym:
                    if abs(L-lp) != 1: continue
                    f2, a2 = grad(L, lp)
                    cf = sp.sqrt(2*K+1)*wigner_6j(1, 1, K, l, L, lp)*f2*grad(lp, l)[0]
                    terms.append((lp, float(cf), a2))
                    v += cf*D(sym[lp][0], a2); hv += cf*D(sym[lp][1], a2)
                v = sp.expand(v)
                if K == 1: assert sp.simplify(v) == 0   # p x p = 0 checks the recoupling
                pr['a2'] += wK/(2*l+1)*half_res(-2*v*hv - v*h(v, L))
                st.comb.append((L, float(wK/(2*l+1)), terms))
        st.pred = {k: sp.simplify(n**3*val) for k, val in pr.items()}
        st.E1 = -0.5*I(((st.E+1/x)*st.u)**2) + st.u0**2/8
        st.sc = np.r_[1/np.sqrt(np.diag(kin+S+l*(l+1)/2*U2)), 1.0]
        bu = load(st.u)
        M = np.block([[H[l]-st.E*S, bu[:, None]], [bu[None, :], np.zeros((1, 1))]])
        st.lu = lu_factor(st.sc[:, None]*M*st.sc[None, :])

    def pieces(st, kap):    # kap^2 times each piece
        fac = {}
        def solve(L, b):
            if L not in fac: fac[L] = cho_factor(H[L] + (kap-st.E)*S)
            return cho_solve(fac[L], b)
        o = dict(W=0., a1=0., a2=0., b=0., c1=0., c2=0.)
        EV, src, f, df = st.E + 1/x, 0.0, {}, {}
        for lp, c in st.ch.items():
            cg = solve(lp, load(c['hs'])); g, dg = B @ cg, dB @ cg
            f[lp], df[lp] = c['s']-g, c['ds']-dg
            Wc = kap*I(g*c['hs'])
            o['W'] += c['w']*Wc
            o['a1'] += c['w']*(-Wc - kap**2*I(g*g)/2)
            o['b'] += c['w']*kap*I(c['q']*g)
            o['c2'] += c['w']*(0.5*I((kap*g + EV*f[lp])**2) + st.E1*I(f[lp]**2))
            if lp == 0: o['c2'] -= c['w']*(c['s0'] - dB0 @ cg)**2/8
            src = src + c['w']*(dg - c['a']*g/x)
            if st.l > 0:
                o['spin_current_%d' % lp] = Wc
                if lp > 0: o['so_in_G_%d' % lp] = I(f[lp]**2/x**3)
        cy = (st.sc*lu_solve(st.lu, st.sc*np.r_[load(src), 0.0]))[:-1]
        y = B @ cy
        hy = src - st.u*I(st.u*src)
        o['c1'] = -2*kap*(-0.5*I(EV*st.u*(hy + EV*y)) + st.u0*(dB0 @ cy)/8)
        if st.l > 0: o['so_in_wavefunction'] = kap*I(st.u*y/x**3)
        for L, w, terms in st.comb:
            bv = load(sum(cf*(df[lp] + a*f[lp]/x) for lp, cf, a in terms))
            o['a2'] += w*kap**2*float(bv @ solve(L, bv))
        return o

kaps = np.geomspace(1e3, 1e6, 40)
lk = np.log(kaps)
cols = np.array([lk, kaps, kaps**.5, kaps**0, kaps**-.5, lk*kaps**-.5, 1/kaps, lk/kaps, lk**2/kaps,
                 kaps**-1.5, lk*kaps**-1.5, kaps**-2., lk*kaps**-2.]).T
cs = np.abs(cols).max(axis=0)
def logcoef(v): return np.linalg.lstsq(cols/cs, v, rcond=1e-15)[0][0]/cs[0]

# transverse angular average
ct, cw = np.polynomial.legendre.leggauss(6)
T4, dl = np.zeros((3,)*4), np.eye(3)
for c_, w_ in zip(ct, cw):
    for ph in 2*np.pi*np.arange(8)/8:
        kh = np.array([np.sqrt(1-c_**2)*np.cos(ph), np.sqrt(1-c_**2)*np.sin(ph), c_])
        T4 += 1.5*w_/16*np.einsum('ij,a,b->ijab', dl-np.outer(kh, kh), kh, kh)
ref = 0.4*np.einsum('ij,ab->ijab', dl, dl) - 0.1*(np.einsum('ia,jb->ijab', dl, dl) + np.einsum('ib,ja->ijab', dl, dl))
assert np.abs(T4-ref).max() < 1e-13
print("angular tensor: T_xxyy = %.6f, T_xyxy = %.6f" % (T4[0, 0, 1, 1], T4[0, 1, 0, 1]))

TOL = 1e-2   # truncation and conditioning of the 13-term asymptotic fit
states, A62 = {}, {}
print("n^3 * coefficient of ln(kap)/kap^2 (dimensionless): fit, residue")
for name, n, l in (("1S", 1, 0), ("2S", 2, 0), ("2P", 2, 1), ("3D", 3, 2)):
    st = states[name] = State(n, l)
    if l == 0: assert abs(st.E1 + (1-0.75/n)/(2*n**3)) < 1e-11
    data = [st.pieces(k) for k in kaps]
    fit = {key: n**3*logcoef(np.array([o[key] for o in data])) for key in data[0]}
    for key in st.pred:
        print("%s %-2s %9.4f  %s" % (name, key, fit[key], st.pred[key]))
        assert abs(fit[key] - float(st.pred[key])) < TOL
    spin = [abs(v) for key, v in fit.items() if key not in st.pred]
    if spin:
        print("%s largest |log coefficient| of %d spin integrals: %.1e" % (name, len(spin), max(spin)))
        assert max(spin) < TOL
    keys = ('a1', 'a2', 'b', 'c1', 'c2')
    Cf, Cp = sum(fit[k] for k in keys), sum(st.pred[k] for k in keys)
    A62[name] = -Cp/3
    print("%s C: fit %.4f, residue %s;  A62: fit %.4f, residue %s" % (name, Cf, Cp, -Cf/3, -Cp/3))
    assert -Cp/3 == (-1 if l == 0 else 0) and abs(-Cf/3 - float(-Cp/3)) < TOL
print("E1(1S) = %.8f, E1(2S) = %.8f  (Z alpha)^4 m c^2" % (states["1S"].E1, states["2S"].E1))

# weak form of h dphi = -(H_R - E1) phi for dphi = phi (1/(4r) - ln(r)/2), 1S
s1 = states["1S"]; EV = s1.E + 1/x
for bb in (2.0, 0.7):
    y = x*np.exp(-bb*x)
    hy = -0.5*(bb*bb*x - 2*bb)*np.exp(-bb*x) - EV*y
    lhs = I(s1.u*(0.25/x - 0.5*np.log(x))*hy)
    rhs = -(-0.5*I(EV*s1.u*(hy + EV*y)) + s1.u0/8 - s1.E1*I(s1.u*y))
    print("dphi weak form, test exponent %.1f: %.9f  %.9f (a.u.)" % (bb, lhs, rhs))
    assert abs(lhs-rhs) < 1e-9

# Dirac-Coulomb R = <r G r> for 1S, R = R0 + za^2 R1 + za^4 R2, za = Z alpha.
# kap^3 R1 - kap (b+c1+c2) must be a quadratic polynomial in kap: equal third divided differences.
# Negative-energy states put the constant -3/8 into R2; it is the bulk of the slope in za^2.
def dirac_R(kap, za):
    cl = 1/za; gam = np.sqrt(1-za*za); ED = -1/(1+gam)
    Pg = x**gam*np.exp(-x); Qg = -za/(1+gam)*Pg
    nn = np.sqrt(I(Pg**2+Qg**2)); SP, SQ = x*Pg/nn, x*Qg/nn
    eps = ED - kap; M = 2*cl*cl + eps + 1/x; tot = 0.0
    for kd, w in ((1, 1/3), (-2, 2/3)):
        DB = dB + kd*B/x[:, None]
        A = mat(B, -1/x-eps, B) + mat(DB, cl*cl/M, DB)
        cP = cho_solve(cho_factor(A), load(SP) + DB.T @ (wq*cl*SQ/M))
        tot += w*(I(SP*(B @ cP)) + I(SQ*(cl*(DB @ cP) - SQ)/M))
    return tot
def schr_R(kap):
    b = load(x*s1.u)
    return float(b @ cho_solve(cho_factor(H[1] + (kap+0.5)*S), b))
ks = np.array([1., 2., 4., 8.])
ddw = np.array([1/np.prod([ki-kj for kj in ks if kj != ki]) for ki in ks])
R0 = [schr_R(k) for k in ks]
z1, z2 = 0.01, 0.02
dd1, dd2 = (ddw @ np.array([k**3*(dirac_R(k, z)-r0)/z**2 for k, r0 in zip(ks, R0)]) for z in (z1, z2))
slope = (dd2-dd1)/(z2*z2-z1*z1)
ddD = dd1 - slope*z1*z1
ddF = ddw @ np.array([sum(s1.pieces(k)[q] for q in ('b', 'c1', 'c2'))/k for k in ks])
print("third divided difference, kap=1,2,4,8 (a.u.): Dirac Z alpha=%.2f %.7f, %.2f %.7f" % (z1, dd1, z2, dd2))
print("  slope in (Z alpha)^2 = %.4f; extrapolated Dirac %.7f, FW %.7f" % (slope, ddD, ddF))
assert abs(ddD-ddF) < 1e-3*abs(ddF)   # left over: higher orders in za and rounding divided by za^2
assert abs(slope + 3/8) < 0.05        # margin: positive-energy terms of R2

# worked example: hydrogen, Z = 1, infinite nuclear mass
al = cst.alpha; L = np.log(al**-2); nu = cst.m_e*cst.c**2/cst.h
unit = al/np.pi*al**6*nu
print("alpha = %.10e, m c^2/h = %.8e Hz" % (al, nu))
print("L = ln alpha^-2 = %.6f, L^2 = %.5f" % (L, L*L))
print("(alpha/pi) alpha^6 m c^2/h = %.5f kHz" % (unit/1e3))
for name in ("1S", "2S"):
    print("A62 term %s = %.5f MHz" % (name, float(A62[name])*L*L*unit/states[name].n**3/1e6))
print("OK")
```

Output:

```
angular tensor: T_xxyy = 0.400000, T_xyxy = -0.100000
n^3 * coefficient of ln(kap)/kap^2 (dimensionless): fit, residue
1S W    -4.0000  -4
1S a1    6.0000  6
1S a2    2.0000  2
1S b    -4.0000  -4
1S c1   -1.0000  -1
1S c2   -0.0000  0
1S C: fit 3.0000, residue 3;  A62: fit -1.0000, residue -1
2S W    -4.0000  -4
2S a1    6.0000  6
2S a2    2.0000  2
2S b    -4.0000  -4
2S c1   -1.0000  -1
2S c2    0.0000  0
2S C: fit 3.0000, residue 3;  A62: fit -1.0000, residue -1
2P W    -0.0000  0
2P a1    0.0000  0
2P a2   -0.0000  0
2P b     0.0000  0
2P c1    0.0000  0
2P c2   -0.0000  0
2P largest |log coefficient| of 4 spin integrals: 2.2e-09
2P C: fit -0.0000, residue 0;  A62: fit 0.0000, residue 0
3D W    -0.0000  0
3D a1    0.0000  0
3D a2    0.0000  0
3D b    -0.0000  0
3D c1   -0.0000  0
3D c2   -0.0000  0
3D largest |log coefficient| of 5 spin integrals: 1.1e-10
3D C: fit 0.0000, residue 0;  A62: fit -0.0000, residue 0
E1(1S) = -0.12500000, E1(2S) = -0.03906250  (Z alpha)^4 m c^2
dphi weak form, test exponent 2.0: 0.138888889  0.138888889 (a.u.)
dphi weak form, test exponent 0.7: -0.096020761  -0.096020761 (a.u.)
third divided difference, kap=1,2,4,8 (a.u.): Dirac Z alpha=0.01 -0.0031305, 0.02 -0.0032401
  slope in (Z alpha)^2 = -0.3654; extrapolated Dirac -0.0030939, FW -0.0030940
alpha = 7.2973525643e-03, m c^2/h = 1.23558997e+20 Hz
L = ln alpha^-2 = 9.840487, L^2 = 96.83519
(alpha/pi) alpha^6 m c^2/h = 43.33929 kHz
A62 term 1S = -4.19677 MHz
A62 term 2S = -0.52460 MHz
OK
```
